# Nonlocal solvent response as an effective compact layer

**Student:** A metal carries a charge σ per area and faces an electrolyte. Gouy–Chapman theory gives a diffuse layer. To get a second capacitor in series, one inserts an ion-free layer by hand. How could the solvent produce one by itself?

**Lecturer:** Through a response that depends on wavelength. These are the premises, in SI units.

1. The metal is an ideal conductor in $z<0$, the electrolyte fills $z>0$, and all fields depend on $z$ alone.
2. The potential $\phi(z)$ is the change relative to the uncharged interface, and it vanishes in the bulk. The potential step of the uncharged interface is taken to be independent of $\sigma$. The capacitance per area is $C=\sigma/\phi(0)$ for $\sigma\to0$.
3. The ions are point charges of a fully dissociated 1:1 salt of concentration $c$. They can reach the plane $z=0$ and obey Boltzmann statistics in $\phi$.
4. The solvent is linear, with the bulk longitudinal dielectric function

$$\frac1{\varepsilon(k)}=\frac1{\varepsilon_s}+\left(\frac1{\varepsilon_\ast}-\frac1{\varepsilon_s}\right)\frac{k^2\Lambda^2}{1+k^2\Lambda^2},\qquad \varepsilon_s>\varepsilon_\ast>0 .$$

Thus $\varepsilon(k)$ goes to $\varepsilon_s$ for $k\to0$ and to $\varepsilon_\ast$ for $k\to\infty$, and $\Lambda$ is the length that separates the two regimes.

## The wall

**Student:** I object to premise 4 already. A function of $k$ alone describes a medium that is the same everywhere. Yours stops at a wall.

**Lecturer:** Correct, so one more premise is needed. I take specular reflection:

$$D(z)=\varepsilon_0\int_0^\infty\left[\varepsilon(z-z')-\varepsilon(z+z')\right]E(z')\,dz',\qquad z>0,$$

where $\varepsilon(z)$ is the inverse Fourier transform of $\varepsilon(k)$. The second term is the reflected response.

**Student:** Why the minus sign?

**Lecturer:** Reflection in the plane $z=0$ reverses the normal component of a field. Continue the potential evenly, $\phi(-z)=\phi(z)$. Then $E=-\phi'$ is odd, and the formula above becomes an ordinary convolution over the whole line:

$$D(z)=\varepsilon_0\int_{-\infty}^{\infty}\varepsilon(z-z')E(z')\,dz'.$$

Since $\varepsilon(z)$ is even, $D$ comes out odd, as consistency requires. With the convention $\hat f(k)=\int e^{-ikz}f(z)\,dz$, the convolution theorem gives $\hat D=\varepsilon_0\varepsilon(k)\hat E$.

## Ions and Gauss's law

**Student:** And the ions?

**Lecturer:** With $n=N_Ac$ ions of each sign per volume in the bulk, premise 3 gives the charge density

$$\rho=-2en\sinh\frac{e\phi}{k_BT}\;\longrightarrow\;-\frac{2ne^2}{k_BT}\phi=-\varepsilon_0\varepsilon_s\kappa^2\phi,\qquad \kappa^2=\frac{2N_Ac\,e^2}{\varepsilon_0\varepsilon_sk_BT},$$

where the arrow is the limit $\sigma\to0$, in which $\phi$ is small. The Debye length is $\lambda_D=1/\kappa$.

**Student:** You have smuggled in the macroscopic $\varepsilon_s$. Near the wall the solvent is supposed to respond differently.

**Lecturer:** Look at the product. In $\varepsilon_s\kappa^2=2N_Ac\,e^2/(\varepsilon_0k_BT)$ the permittivity cancels. The ionic term does not depend on the solvent's permittivity; $\varepsilon_s$ appears there because of how $\kappa$ is defined.

Now Gauss's law. For $z>0$ it reads $D'=\rho$, and at the metal surface $D(0^+)=\sigma$. The odd continuation has $D(0^-)=-\sigma$, so $D$ jumps by $2\sigma$ at the origin. On the whole line, therefore,

$$D'(z)=\rho(z)+2\sigma\,\delta(z).$$

**Student:** So you doubled the charge on the electrode.

**Lecturer:** I doubled the space as well: half of the flux from the sheet $2\sigma$ goes to each side, which leaves $\sigma$ for the real electrolyte. Transform the equation, using $\hat D=\varepsilon_0\varepsilon(k)\hat E$ and $\hat E=-ik\hat\phi$:

$$\varepsilon_0k^2\varepsilon(k)\hat\phi=2\sigma-\varepsilon_0\varepsilon_s\kappa^2\hat\phi
\quad\Rightarrow\quad
\hat\phi(k)=\frac{2\sigma}{\varepsilon_0\left[k^2\varepsilon(k)+\varepsilon_s\kappa^2\right]} .$$

At $k=0$ this gives $\hat\rho(0)=-2\sigma$. Half of that, $-\sigma$, is the ionic charge in $z>0$, so the interface is neutral.

The potential at the wall is $\phi(0)=\frac1{2\pi}\int_{-\infty}^{\infty}\hat\phi\,dk$. The integrand is even and falls off as $1/k^2$, so the integral converges, and

$$\frac1C=\frac{\phi(0)}{\sigma}=\frac{2}{\pi\varepsilon_0}\int_0^\infty\frac{dk}{k^2\varepsilon(k)+\varepsilon_s\kappa^2}.$$

## Doing the integral

**Student:** Now you will expand for small $\kappa\Lambda$ under the integral sign. I would not trust that, because the integrand diverges at small $k$ when $\kappa\to0$.

**Lecturer:** Then let us integrate first and expand afterwards. Put $x=k\Lambda$, $q=\kappa\Lambda$ and $r=\varepsilon_s/\varepsilon_\ast$. Over a common denominator the dielectric function is

$$\varepsilon(k)=\varepsilon_s\,\frac{1+x^2}{1+rx^2}.$$

Inserting this and multiplying numerator and denominator by $1+rx^2$ gives

$$\frac{\varepsilon_0}{C}=\frac{2\Lambda}{\pi\varepsilon_s}\int_0^\infty\frac{1+rx^2}{P(x)}\,dx,\qquad P(x)=x^4+(1+rq^2)x^2+q^2 .$$

Two integrals are needed, $J_0=\int_0^\infty dx/P$ and $J_2=\int_0^\infty x^2dx/P$. The substitution $x\to q/x$ turns $J_0$ into $J_2/q$, so $J_2=qJ_0$.

**Student:** One relation for two unknowns.

**Lecturer:** The sum supplies the second. Divide numerator and denominator by $x^2$:

$$J_2+qJ_0=\int_0^\infty\frac{1+q/x^2}{x^2+q^2/x^2+1+rq^2}\,dx .$$

With $u=x-q/x$ we have $du=(1+q/x^2)\,dx$ and $x^2+q^2/x^2=u^2+2q$, while $u$ runs from $-\infty$ to $\infty$. Hence

$$J_2+qJ_0=\int_{-\infty}^{\infty}\frac{du}{u^2+s^2}=\frac{\pi}{s},\qquad s=\sqrt{1+2q+rq^2}.$$

The two relations give $J_2=\pi/(2s)$ and $J_0=\pi/(2qs)$. Since $\Lambda/q=\lambda_D$,

$$\boxed{\;\frac{\varepsilon_0}{C}=\frac{\lambda_D+r\Lambda}{\varepsilon_s\sqrt{1+2q+rq^2}}\;}$$

No smallness of $q$ has been used.

**Student:** Test it. If the solvent is local, I want Gouy–Chapman back.

**Lecturer:** A local solvent has $\varepsilon_\ast=\varepsilon_s$, so $r=1$. The root becomes $1+q$, the numerator is $\lambda_D(1+q)$, and $\varepsilon_0/C=\lambda_D/\varepsilon_s$. That is the linear Gouy–Chapman result.

## The compact layer appears

**Student:** I still see one fraction, not two capacitors.

**Lecturer:** Expand it at fixed $r$ for $q\to0$. The inverse root is

$$\frac1s=1-q+\frac{3-r}{2}q^2+O(q^3).$$

Multiply by $\lambda_D+r\Lambda=\Lambda(1/q+r)$. The order $1/q$ gives $\lambda_D$. The order $q^0$ gives $\Lambda(r-1)$. The order $q$ gives $\Lambda q\left[\frac{3-r}{2}-r\right]=-\frac32(r-1)\Lambda q$. Because $(r-1)/\varepsilon_s=1/\varepsilon_\ast-1/\varepsilon_s$,

$$\frac{\varepsilon_0}{C}=\frac{\lambda_D}{\varepsilon_s}+\Lambda\left(\frac1{\varepsilon_\ast}-\frac1{\varepsilon_s}\right)\left[1-\frac32\kappa\Lambda+O\!\left((\kappa\Lambda)^2\right)\right].$$

To leading order,

$$\boxed{\;\frac{\varepsilon_0}{C}\simeq\frac{\lambda_D}{\varepsilon_s}+\Lambda\left(\frac1{\varepsilon_\ast}-\frac1{\varepsilon_s}\right)\;}$$

Inverse capacitances add in series. The first term is the diffuse layer. The second does not contain the salt concentration, and it equals the contribution of an ion-free slab of permittivity $\varepsilon_\ast$ and thickness

$$d=\Lambda\left(1-\frac{\varepsilon_\ast}{\varepsilon_s}\right),$$

since such a slab contributes $d/\varepsilon_\ast$ to $\varepsilon_0/C$.

**Student:** But your ions go right up to the wall. Where is this slab?

**Lecturer:** It is an equivalent, not an object. Remove the ions, so that $D=\sigma$ throughout $z>0$, and ask for the field. The inverse transform of $1/\varepsilon(k)$ is

$$\frac{\delta(z)}{\varepsilon_\ast}-\left(\frac1{\varepsilon_\ast}-\frac1{\varepsilon_s}\right)\frac{e^{-|z|/\Lambda}}{2\Lambda}.$$

Convolve it with the odd continuation of $D$, which is $\sigma$ for $z>0$ and $-\sigma$ for $z<0$. The exponential part contributes the factor

$$\int_0^\infty\frac{e^{-|z-z'|/\Lambda}-e^{-(z+z')/\Lambda}}{2\Lambda}\,dz'=1-e^{-z/\Lambda},$$

so for $z>0$

$$E(z)=\frac{\sigma}{\varepsilon_0}\left[\frac1{\varepsilon_s}+\left(\frac1{\varepsilon_\ast}-\frac1{\varepsilon_s}\right)e^{-z/\Lambda}\right].$$

At the wall the field is screened by $\varepsilon_\ast$, and far away by $\varepsilon_s$. The excess over the far field integrates to the voltage $\sigma\Lambda(1/\varepsilon_\ast-1/\varepsilon_s)/\varepsilon_0$, which is the compact-layer term. The excess decays smoothly, so the slab reproduces its total voltage and not its profile.

## When may the two terms be used?

**Student:** You held $r$ fixed. If $\varepsilon_s/\varepsilon_\ast$ is large, is $\kappa\Lambda\ll1$ enough?

**Lecturer:** Divide the two-term result by the closed form:

$$\frac{(\varepsilon_0/C)_{\text{two terms}}}{(\varepsilon_0/C)_{\text{closed}}}=s\left(1-\frac{q}{1+rq}\right).$$

The bracket tends to 1 when $q\to0$. The factor $s=\sqrt{1+2q+rq^2}$ tends to 1 when $rq^2\to0$ as well. So the pair of conditions

$$\kappa\Lambda\ll1,\qquad \frac{\varepsilon_s}{\varepsilon_\ast}(\kappa\Lambda)^2\ll1$$

is sufficient. At fixed $r$ the second follows from the first in the limit, but for given numbers both should be checked.

## Numbers for aqueous NaF on silver

**Student:** Then check them for NaF in water on a silver electrode.

**Lecturer:** Take $c=$ 10 mol m⁻³, which is the same number of mM, and $T=$ 298 K. The solvent parameters are assumed: $\varepsilon_s=$ 80, $\varepsilon_\ast=$ 5 and $\Lambda=$ 0.3 nm. Silver enters as the ideal conductor and NaF as the 1:1 salt of the premises, so the results belong to this model.

The Debye length is $\lambda_D=$ 3.07 nm. This gives $\kappa\Lambda=$ 0.0977, $r=$ 16.0 and $r(\kappa\Lambda)^2=$ 0.153.

| Quantity | Value |
|---|---|
| diffuse term $\lambda_D/\varepsilon_s$ | 0.0384 nm |
| compact term $\Lambda(1/\varepsilon_\ast-1/\varepsilon_s)$ | 0.0563 nm |
| equivalent slab thickness $d$ | 0.281 nm |
| $\varepsilon_0/C$, two terms | 0.0946 nm |
| $\varepsilon_0/C$, closed form | 0.0847 nm |
| $C$, two terms | 0.0936 F m⁻² |
| $C$, closed form | 0.105 F m⁻² |

**Student:** The compact term is larger than the diffuse one. And your two formulas disagree.

**Lecturer:** The two-term value of $1/C$ is too high by 11.7 percent relative to the closed form. Neither small parameter is small enough here to drop out at that level. Keeping the next factor, $1-\frac32\kappa\Lambda$, on the compact term changes $\varepsilon_0/C$ to 0.0864 nm, which lies closer to the closed form. For this concentration the model's capacitance is therefore the closed-form value, 0.105 F m⁻².